# Displacive and Impulsive Raman Forces on Coherent Phonons from Dielectric Functions: test program

```python
"""
Coherent phonons driven by light: test of the cycle-averaged Ehrenfest force
  F(t) = (eps0 V/4) (d eps1/dQ) A(t)^2 + (eps0 V/(2 hbar)) K int^t A^2 dt'
  K = integral from 0 to the photon energy of (d eps2/dQ at fixed dipoles) dE
and of the resulting motion after the pulse
  Q(t) = offset + cosine*cos(Omega t) + sine*sin(Omega t).
Field: E(t) = A(t) cos(w0 t), A = A0 exp(-t^2/(2 tau^2)).
Q: phonon displacement, V: cell volume, eps1 and eps2: real and imaginary
dielectric function. Electrons: independent two-level vertical transitions.
The simulation propagates electrons and Q together (Ehrenfest dynamics);
the prediction uses only the dielectric function and its Q dependence.
Internal units: eV, angstrom, fs, elementary charge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

hbar = const.hbar / const.e * 1e15
eps0 = const.epsilon_0 * 1e-10 / const.e
mass_unit = const.atomic_mass / (const.e * 1e-10)

volume = 50.0
mass_u = 50.0
mass = mass_u * mass_unit
phonon_thz = 10.0
omega_ph = 2 * np.pi * phonon_thz * 1e-3
gap, width = 2.0, 4.0
dipole_max = 1.0
slope_bottom, slope_change = -1.0, -1.0
dipole_slope = 0.1
field_peak = 0.001
tau = 12.0
states_per_cell = 2.0
dt = 2 * np.pi * hbar / 200.0


def dipole_squared(x):
    """Squared transition dipole at fractional band position x, for Q = 0."""
    return dipole_max**2 * 16 * x**2 * (1 - x)**2


def band_edges(q):
    low = gap + slope_bottom * q
    high = gap + width + (slope_bottom + slope_change) * q
    return low, high


def eps2(energy, q, fixed_dipole=False):
    """Imaginary dielectric function of the continuous band at displacement q."""
    low, high = band_edges(q)
    if energy <= low or energy >= high:
        return 0.0
    x = (energy - low) / (high - low)
    factor = 1.0 if fixed_dipole else (1 + dipole_slope * q)**2
    density = states_per_cell / (high - low)
    return np.pi * density * factor * dipole_squared(x) / (eps0 * volume)


def eps1(energy, q):
    """Real dielectric function from the spectral (principal value) integral."""
    low, high = band_edges(q)

    def smooth_part(e):
        return 2 / np.pi * e * eps2(e, q) / (e + energy)

    if low < energy < high:
        value = quad(smooth_part, low, high, weight='cauchy', wvar=energy,
                     limit=200)[0]
    else:
        value = quad(lambda e: smooth_part(e) / (e - energy), low, high,
                     limit=200)[0]
    return 1 + value


def integrated_eps2(energy, q):
    low = band_edges(q)[0]
    if energy <= low:
        return 0.0
    return quad(lambda e: eps2(e, q, True), low, energy, limit=200)[0]


def q_derivative(function, step=0.01):
    return (function(step) - function(-step)) / (2 * step)


n_trans = 600
position = (np.arange(n_trans) + 0.5) / n_trans
energies = gap + width * position
slopes = slope_bottom + slope_change * position
dipoles = np.sqrt(dipole_squared(position))
weight = states_per_cell / n_trans


def simulate(photon):
    """Coupled motion of all transitions and of Q, from the ground state."""
    times = dt * np.arange(-int(75 / dt), int(200 / dt) + 1)
    field = (field_peak * np.exp(-times**2 / (2 * tau**2))
             * np.cos(photon * times / hbar))
    lower = np.ones(n_trans, complex)
    upper = np.zeros(n_trans, complex)
    q, velocity, force = 0.0, 0.0, 0.0
    q_path = np.zeros(len(times))
    force_path = np.zeros(len(times))

    def half_kick(a, b, e_field, q_now):
        angle = dipoles * ((1 + dipole_slope * q_now) * e_field
                           * dt / (2 * hbar))
        c, s = np.cos(angle), 1j * np.sin(angle)
        return c * a + s * b, c * b + s * a

    for i in range(len(times) - 1):
        lower, upper = half_kick(lower, upper, field[i], q)
        q_new = q + velocity * dt + 0.5 * force / mass * dt**2
        velocity += 0.5 * dt * (force / mass - omega_ph**2 * q)
        q_new -= 0.5 * omega_ph**2 * q * dt**2
        q_mid = 0.5 * (q + q_new)
        phase = np.exp(-0.5j * dt / hbar * (energies + slopes * q_mid))
        lower = lower * phase.conj()
        upper = upper * phase
        q = q_new
        lower, upper = half_kick(lower, upper, field[i + 1], q)
        population = upper.real**2 + upper.imag**2
        coherence = 2 * (lower.real * upper.real + lower.imag * upper.imag)
        force = weight * (-np.dot(slopes, population)
                          + dipole_slope * field[i + 1]
                          * np.dot(dipoles, coherence))
        velocity += 0.5 * dt * (force / mass - omega_ph**2 * q)
        q_path[i + 1] = q
        force_path[i + 1] = force
    return times, q_path, force_path, weight * population.sum(), population.max()


print(f"cell volume: {volume:.1f} angstrom^3")
print(f"phonon mass: {mass_u:.1f} u")
print(f"phonon frequency: {phonon_thz:.1f} THz")
print(f"transition band: {gap:.1f} to {gap + width:.1f} eV")
print(f"energy slope, band bottom: {slope_bottom:.1f} eV/angstrom")
print(f"energy slope, band top: {slope_bottom + slope_change:.1f} eV/angstrom")
print(f"largest dipole: {dipole_max:.1f} e angstrom")
print(f"relative dipole slope: {dipole_slope:.2f} 1/angstrom")
print(f"peak field: {field_peak * 1e4:.1f} MV/m")
print(f"pulse parameter tau: {tau:.1f} fs")

pulse_area = quad(lambda t: field_peak**2 * np.exp(-t**2 / tau**2),
                  -8 * tau, 8 * tau)[0]
reduction = quad(lambda t: field_peak**2 * np.exp(-t**2 / tau**2)
                 * np.cos(omega_ph * t), -8 * tau, 8 * tau)[0] / pulse_area
print(f"pulse-length factor g: {reduction:.4f}")

# The spectral integral must agree with the direct sum over transitions.
direct_eps1 = 1 + weight / (eps0 * volume) * np.sum(
    dipoles**2 * (1 / (energies - 1.0) + 1 / (energies + 1.0)))
assert abs(direct_eps1 - eps1(1.0, 0.0)) < 1e-4

results = {}
for photon in (1.0, 2.5, 4.0):
    e1, e2 = eps1(photon, 0.0), eps2(photon, 0.0)
    de1 = q_derivative(lambda q: eps1(photon, q))
    de2 = q_derivative(lambda q: eps2(photon, q, True))
    k_int = q_derivative(lambda q: integrated_eps2(photon, q))

    # Spectral weight carried past the photon energy by the moving transitions.
    local_slope = slope_bottom + slope_change * (photon - gap) / width
    assert abs(k_int + local_slope * e2) < 2e-3 * max(1.0, abs(k_int))

    impulse = eps0 * volume / 4 * de1 * pulse_area
    final_force = eps0 * volume / (2 * hbar) * k_int * pulse_area
    offset = final_force / (mass * omega_ph**2)
    cosine = -offset * reduction
    sine = impulse * reduction / (mass * omega_ph)
    pairs = eps0 * volume * e2 * pulse_area / (2 * hbar)

    times, q_path, force_path, pairs_sim, max_pop = simulate(photon)
    after = times > 75
    basis = np.column_stack([np.ones(after.sum()),
                             np.cos(omega_ph * times[after]),
                             np.sin(omega_ph * times[after])])
    fit = np.linalg.lstsq(basis, q_path[after], rcond=None)[0]
    offset_sim, cosine_sim, sine_sim = fit

    # Average of the simulated force over one optical period.
    steps = int(round(200 / photon))
    window = np.ones(steps + 1)
    window[[0, -1]] = 0.5
    smooth_force = np.convolve(force_path, window / steps, mode='same')
    envelope2 = field_peak**2 * np.exp(-times**2 / tau**2)
    accumulated = np.cumsum(envelope2) * dt - 0.5 * dt * envelope2
    formula_force = (eps0 * volume / 4 * de1 * envelope2
                     + eps0 * volume / (2 * hbar) * k_int * accumulated)
    inside = np.abs(times) < 60
    force_error = (np.max(np.abs(smooth_force - formula_force)[inside])
                   / np.max(np.abs(formula_force)))

    phase = np.degrees(np.arctan2(sine, -cosine))
    phase_sim = np.degrees(np.arctan2(sine_sim, -cosine_sim))
    fm = 1e5
    print(f"PHOTON ENERGY: {photon:.1f} eV")
    print(f" eps1, eps2: {e1:.4f}, {e2:.4f}")
    print(f" d eps1/dQ: {de1:.4f} 1/angstrom")
    print(f" d eps2/dQ, fixed dipoles: {de2:.4f} 1/angstrom")
    print(f" K (energy integral): {k_int:.4f} eV/angstrom")
    print(f" pairs per cell, formula: {pairs:.4e}")
    print(f" pairs per cell, simulation: {pairs_sim:.4e}")
    print(f" largest final occupation: {max_pop:.2e}")
    print(f" offset, formula / sim.: {offset*fm:.5f} / {offset_sim*fm:.5f} fm")
    print(f" cosine, formula / sim.: {cosine*fm:.5f} / {cosine_sim*fm:.5f} fm")
    print(f" sine, formula / sim.: {sine*fm:.6f} / {sine_sim*fm:.6f} fm")
    print(f" phase phi, formula / sim.: {phase:.3f} / {phase_sim:.3f} deg")
    print(f" largest relative force error: {force_error:.4f}")

    # Tolerances cover finite bandwidth, finite field and period averaging.
    assert abs(sine_sim / sine - 1) < 0.04
    if photon < gap:
        assert abs(offset_sim) < 1e-3 * abs(sine_sim)
        assert abs(cosine_sim) < 1e-2 * abs(sine_sim)
        assert force_error < 0.03
    else:
        assert abs(offset_sim / offset - 1) < 0.01
        assert abs(cosine_sim / cosine - 1) < 0.01
        assert abs(pairs_sim / pairs - 1) < 0.01
        assert force_error < 0.015
    results[photon] = (de2, offset_sim, sine_sim)

# The displacement grows although the local derivative of eps2 falls.
assert abs(results[4.0][0]) < abs(results[2.5][0])
assert results[4.0][1] > results[2.5][1]
# The impulsive part changes sign across the absorption band.
assert results[2.5][2] * results[4.0][2] < 0

print("finished without a failed check")
```

Output:

```
cell volume: 50.0 angstrom^3
phonon mass: 50.0 u
phonon frequency: 10.0 THz
transition band: 2.0 to 6.0 eV
energy slope, band bottom: -1.0 eV/angstrom
energy slope, band top: -2.0 eV/angstrom
largest dipole: 1.0 e angstrom
relative dipole slope: 0.10 1/angstrom
peak field: 10.0 MV/m
pulse parameter tau: 12.0 fs
pulse-length factor g: 0.8675
PHOTON ENERGY: 1.0 eV
 eps1, eps2: 3.1745, 0.0000
 d eps1/dQ: 1.4244 1/angstrom
 d eps2/dQ, fixed dipoles: 0.0000 1/angstrom
 K (energy integral): 0.0000 eV/angstrom
 pairs per cell, formula: 0.0000e+00
 pairs per cell, simulation: 1.0203e-20
 largest final occupation: 1.23e-19
 offset, formula / sim.: 0.00000 / -0.00000 fm
 cosine, formula / sim.: -0.00000 / 0.00000 fm
 sine, formula / sim.: 0.000558 / 0.000557 fm
 phase phi, formula / sim.: 90.000 / 90.000 deg
 largest relative force error: 0.0232
PHOTON ENERGY: 2.5 eV
 eps1, eps2: 5.2732, 1.0881
 d eps1/dQ: 3.6620 1/angstrom
 d eps2/dQ, fixed dipoles: 4.4689 1/angstrom
 K (energy integral): 1.2243 eV/angstrom
 pairs per cell, formula: 4.8578e-06
 pairs per cell, simulation: 4.8707e-06
 largest final occupation: 1.01e-04
 offset, formula / sim.: 0.02672 / 0.02681 fm
 cosine, formula / sim.: -0.02318 / -0.02329 fm
 sine, formula / sim.: 0.001434 / 0.001429 fm
 phase phi, formula / sim.: 3.539 / 3.512 deg
 largest relative force error: 0.0043
PHOTON ENERGY: 4.0 eV
 eps1, eps2: 1.4869, 5.6848
 d eps1/dQ: -7.0497 1/angstrom
 d eps2/dQ, fixed dipoles: 1.4207 1/angstrom
 K (energy integral): 8.5269 eV/angstrom
 pairs per cell, formula: 2.5379e-05
 pairs per cell, simulation: 2.5356e-05
 largest final occupation: 5.20e-04
 offset, formula / sim.: 0.18608 / 0.18591 fm
 cosine, formula / sim.: -0.16142 / -0.16125 fm
 sine, formula / sim.: -0.002760 / -0.002740 fm
 phase phi, formula / sim.: -0.979 / -0.974 deg
 largest relative force error: 0.0011
finished without a failed check
```
